# Fang-Howard estimate and exact Airy level in a triangular well

## Problem

An electron gas at a semiconductor interface is held by an electric field on one side and a barrier on the other. In the simplest model a particle of mass $m$ moves along $z>0$ in the potential $V(z)=Fz$, with a fixed slope $F>0$, and an infinite wall at $z=0$ forces the wave function to vanish there. In atomic units ($\hbar=e=m_e=1$)

$$H=-\frac{1}{2m}\frac{d^2}{dz^2}+Fz,\qquad \psi(0)=0 .$$

Energies are measured from the bottom of the potential at the wall. Motion parallel to the interface is free and is left out of $H$.

1. Estimate the ground energy by scaling.
2. Minimize the energy of the Fang-Howard function $\psi_b=N z e^{-bz/2}$ over $b>0$.
3. Find the exact ground level.
4. By what percentage does the trial energy exceed it, and why is the sign certain?
5. Evaluate both for a GaN electron gas, and decide whether the trial function is the main source of error there.

## First estimate by scaling

Let $z=Ls$ with $s$ dimensionless. The kinetic term scales as $1/(mL^2)$ and the potential as $FL$. They are equal when $L=(mF)^{-1/3}$, and then

$$H=FL\left(-\frac12\frac{d^2}{ds^2}+s\right),\qquad FL=\left(\frac{F^2}{m}\right)^{1/3}.$$

The bracket contains no parameter. Every level, and the minimum for any trial family that scaling maps into itself, is therefore a pure number times $(F^2/m)^{1/3}$. The percentage asked for cannot depend on $m$ or $F$.

To guess the number, take a state of width $d$ with momentum about $1/d$:

$$E(d)\approx\frac{1}{2md^2}+Fd,\qquad -\frac{1}{md^3}+F=0 .$$

So $d=L$ and $E\approx\frac32(F^2/m)^{1/3}$. This is an order-of-magnitude estimate and bounds nothing, because no wave function stands behind it.

## The trial minimum

All integrals follow from $\int_0^\infty z^n e^{-bz}dz=n!/b^{n+1}$. Normalization requires $N^2\cdot 2/b^3=1$, so $N^2=b^3/2$. The mean distance from the wall is

$$\langle z\rangle=N^2\frac{3!}{b^4}=\frac3b .$$

For the kinetic energy, integrate $-\psi\psi''$ by parts. The boundary term $\psi\psi'$ vanishes at both ends, which leaves $\int\psi'^2dz$. With $\psi_b'=N(1-bz/2)e^{-bz/2}$,

$$\int_0^\infty\psi_b'^2dz=N^2\left(\frac1b-b\,\frac1{b^2}+\frac{b^2}{4}\,\frac{2}{b^3}\right)=\frac{N^2}{2b}=\frac{b^2}{4}.$$

Division by $2m$ gives the kinetic energy, and the total is

$$E(b)=\frac{b^2}{8m}+\frac{3F}{b}.$$

A small $b$ lets the particle climb the slope; a large $b$ squeezes it against the wall. The derivatives are

$$E'(b)=\frac{b}{4m}-\frac{3F}{b^2},\qquad E''(b)=\frac1{4m}+\frac{6F}{b^3}>0,$$

so there is a single minimum, at $b_0^3=12mF$. There $3F/b_0=b_0^2/(4m)$: the potential energy is twice the kinetic energy. Hence

$$E_{\rm FH}=\frac{3b_0^2}{8m}=\frac38\,12^{2/3}\left(\frac{F^2}{m}\right)^{1/3}.$$

The cube of the coefficient is $27\cdot144/512=243/32=(3/2)^5$, so

$$E_{\rm FH}=\left(\frac32\right)^{5/3}\left(\frac{F^2}{m}\right)^{1/3}=1.9656\left(\frac{F^2}{m}\right)^{1/3}.$$

The minimum is flat. For $b=sb_0$ the energy is $E_{\rm FH}(s^2+2/s)/3$, and $s=1.1$ raises it by 0.9 percent.

## The exact level

The ground state $\varphi$ obeys $\varphi''=2m(Fz-E)\varphi$. Choose the variable

$$x=\frac z\ell-\frac{E}{F\ell},\qquad\text{so that}\qquad Fz-E=F\ell x .$$

Then $d^2\varphi/dx^2=2mF\ell^3x\varphi$, and $\ell=(2mF)^{-1/3}$ turns this into Airy's equation $d^2\varphi/dx^2=x\varphi$. Of its two independent solutions, $\mathrm{Bi}$ grows at large $x$ and must be dropped, so $\varphi\propto\mathrm{Ai}(x)$.

The wall lies at $x=-E/(F\ell)$, which must be a zero of $\mathrm{Ai}$. No zero $x_0\ge0$ exists: multiplying Airy's equation by $\mathrm{Ai}$ and integrating from $x_0$ to infinity would give $-\int\mathrm{Ai}'^2dx=\int x\,\mathrm{Ai}^2dx$, with a negative left side and a positive right side. The zeros are therefore negative and the energies positive. The lowest energy belongs to the zero nearest the origin, $x=-a_1$ with $a_1=2.33811$:

$$E_1=a_1F\ell=a_1\left(\frac{F^2}{2m}\right)^{1/3}=1.8558\left(\frac{F^2}{m}\right)^{1/3}.$$

This was tested without Airy functions. Diagonalizing $H$ on a grid of step $0.01\,\ell$, for $(m,F)=(1,1)$ and $(0.2,0.03)$, gave the two lowest levels within a relative $10^{-4}$ of the Airy values.

## Comparison

The ratio is

$$\frac{E_{\rm FH}}{E_1}=\frac{(243/32)^{1/3}\,2^{1/3}}{a_1}=\frac{(243/16)^{1/3}}{a_1}=1.0592 .$$

The Fang-Howard energy is 5.9 percent above the exact level, for every $m$ and $F$ in this model. The scaling estimate, with coefficient 1.5, is 19 percent below it.

**Why the error is positive.** Since $\varphi$ has no zero at $z>0$, write $\psi=f\varphi$ for a normalized trial function. Expanding both sides confirms that

$$\psi'^2=\varphi^2f'^2+(f^2\varphi\varphi')'-f^2\varphi\varphi'' .$$

Insert $\varphi''=2m(Fz-E_1)\varphi$, integrate, and divide by $2m$. The last term becomes $-F\langle z\rangle+E_1$, and the potential energy of $\psi$ cancels its first part. The boundary term contains $f^2\varphi\varphi'=\psi^2\varphi'/\varphi$. At the wall $\psi^2\sim z^2$ and $\varphi'/\varphi\sim1/z$, so it vanishes. At large $z$, $\varphi'/\varphi$ grows in size as $\sqrt z$, while $\psi_b^2$ falls exponentially, so it vanishes again. With $\varphi f'=\psi'-\psi\varphi'/\varphi$,

$$E[\psi]-E_1=\frac1{2m}\int_0^\infty\psi^2\left(\frac{\psi'}{\psi}-\frac{\varphi'}{\varphi}\right)^2dz\;\ge0 .$$

Equality requires $f$ to be constant, that is, $\psi$ proportional to $\varphi$. For $m=F=1$ numerical integration gives 0.10980, which equals $1.96556-1.85576$.

**Where the error arises.** The integrand compares logarithmic slopes. Near the wall $\varphi''(0)=-2mE_1\varphi(0)=0$, so $\varphi'/\varphi=1/z$ plus terms that vanish with $z$. The trial function has $\psi_b'/\psi_b=1/z-b/2$, and the constant $-b/2$ is wrong from the start. Far out, the trial slope stays near $-b/2$ while the exact one keeps steepening. Measured by this squared integrand, the region inside the classical turning point $z=E_1/F$ supplies 58 percent of the excess, and the region beyond it 42 percent. The split belongs to this integrand and not to the energy itself: the density $\psi(H-E_1)\psi$ has the same integral but places only 16 percent inside.

**A function without these two faults.** Take $\chi=ze^{-az^2/2}$, also with one parameter. Its second derivative vanishes at the wall, and its tail falls faster than an exponential. The tail is now too steep, since the exact slope grows only as $\sqrt z$: for $m=F=1$ at $z=4$ the logarithmic slopes are $-2.2$ (exact), $-3.1$ ($\chi$ at its minimum) and $-0.9$ (Fang-Howard). The integrals $\int z^ne^{-az^2}dz$ over $z>0$ are

$$I_0=\frac{\sqrt\pi}{2a^{1/2}},\quad I_2=\frac{\sqrt\pi}{4a^{3/2}},\quad I_3=\frac1{2a^2},\quad I_4=\frac{3\sqrt\pi}{8a^{5/2}} .$$

From $\chi'=(1-az^2)e^{-az^2/2}$,

$$\frac{\int\chi'^2dz}{\int\chi^2dz}=\frac{I_0-2aI_2+a^2I_4}{I_2}=\frac{3a}{2},\qquad \langle z\rangle=\frac{I_3}{I_2}=\frac{2}{\sqrt{\pi a}} .$$

The energy $3a/(4m)+2F/\sqrt{\pi a}$ is stationary when $3/(4m)=F/(\sqrt\pi\,a^{3/2})$, and its second derivative is positive. There the potential energy is $2a\cdot3/(4m)=3a/(2m)$, the total is $9a/(4m)$, and $a^3=16m^2F^2/(9\pi)$. Therefore

$$E_\chi=\left(\frac{729}{64}\cdot\frac{16}{9\pi}\right)^{1/3}\left(\frac{F^2}{m}\right)^{1/3}=\left(\frac{81}{4\pi}\right)^{1/3}\left(\frac{F^2}{m}\right)^{1/3},$$

with coefficient 1.8611, which is 0.29 percent above $E_1$. The 5.9 percent is thus a matter of shape, not of having one parameter. Both faults were changed together, so this comparison does not separate their effects.

**Mean distance.** Stretching the exact state to $\sqrt\lambda\,\varphi(\lambda z)$ changes its energy to $\lambda^2T+V/\lambda$, where $T$ and $V$ are its mean kinetic and potential energies. This must be stationary at $\lambda=1$, so $V=2T$, as for the Fang-Howard minimum. Both states then satisfy $F\langle z\rangle=2E/3$, and the trial function overestimates the mean distance by the same 5.9 percent.

## An electron gas in GaN

Consider GaN under a thin AlN barrier, with rough typical inputs: mass $\mu=0.2$ electron masses, relative permittivity 10, and a fixed field of 1 MV/cm. This field is $10^8$ V/m, so $F=0.010$ eV/Å. With $c=\hbar^2/(2m_e)=3.810$ eV Å$^2$, restoring units replaces $1/(2m)$ by $c/\mu$. Then

$$b_0=\left(\frac{6\mu F}{c}\right)^{1/3}=\left(\frac{0.012}{3.810}\right)^{1/3}=0.1466\ \text{Å}^{-1},$$

$$E_{\rm FH}=\frac{cb_0^2}{4\mu}+\frac{3F}{b_0}=0.1023+0.2047=0.307\ \text{eV}.$$

For the exact level, $\ell=(c/\mu F)^{1/3}=12.40$ Å and $E_1=2.338\times0.010\times12.40=0.290$ eV. The variational error is 0.017 eV. The mean distances are 20.5 Å (2.05 nm) for the trial state and 19.3 Å (1.93 nm) for the exact one.

**Finite barrier.** Replace the wall by a flat barrier of height $V_0=1.8$ eV and mass $\mu_b=0.3$, both rough. Inside it the wave function decays as $e^{\kappa z}$ for $z<0$, with $\kappa=\sqrt{\mu_b(V_0-E)/c}$. Continuity of $\varphi$ and of $\varphi'/\text{mass}$, which conserves the current, gives

$$\frac{\mathrm{Ai}'(-E/F\ell)}{\mathrm{Ai}(-E/F\ell)}=\kappa\ell\,\frac{\mu}{\mu_b}.$$

The solution is $E=0.250$ eV, a shift of $-0.040$ eV. A short estimate explains its size. Extrapolated linearly from the interface, the wave function in the well would vanish at $z=-\lambda$, with $\lambda=\mu_b/(\mu\kappa)$. Moving the wall there lowers the level by $F\lambda$. With $\kappa=0.35$ Å$^{-1}$, $\lambda=4.3$ Å and the estimate is $-0.043$ eV.

This shift is more than twice the variational error and has the opposite sign. The two do not compensate: the trial energy lies above the hard-wall level, which already lies above the finite-barrier level. The sum, 0.057 eV, is 23 percent of 0.250 eV. The relative barrier shift is about $\lambda/(a_1\ell)$ and falls as the field is reduced. With $\lambda\approx4$ Å it equals 5.9 percent near $\ell=29$ Å, which means a field of roughly 0.08 MV/cm.

**Field of the electrons themselves.** Suppose that the electrons alone make the field and that it vanishes deep in the GaN. If $S(z)$ is the fraction of electrons beyond $z$, Gauss's law gives the field $(en/\varepsilon)S(z)$ for sheet density $n$ and permittivity $\varepsilon$. Its average over the electrons is $(en/\varepsilon)\int_0^1S\,dS=en/(2\varepsilon)$. Setting this average to 1 MV/cm gives $n=1.1\times10^{13}$ cm$^{-2}$ and an interface field of 2 MV/cm.

The potential energy is now $U(z)=2F\int_0^zS\,dz'$, steeper than $Fz$ at the wall and flat far away. Its effect can be estimated with the Fang-Howard density, for which $S=e^{-u}(1+u+u^2/2)$ with $u=b_0z$. Integration by parts gives

$$\langle U\rangle=2F\int_0^\infty S^2dz=\frac{2F}{b_0}\int_0^\infty e^{-2u}\left(1+2u+2u^2+u^3+\frac{u^4}{4}\right)du .$$

The terms contribute $\frac12+\frac12+\frac12+\frac38+\frac3{16}=\frac{33}{16}$, so $\langle U\rangle=4.125F/b_0$ instead of $3F/b_0$. With this density held fixed, the mean energy rises by $1.125F/b_0=0.077$ eV. This is only a first estimate, because the density itself changes in the new potential. A self-consistent Hartree calculation at 300 K, with several subbands, the same $n$ and an infinite wall, puts the first level at 0.398 eV, a rise of 0.108 eV. This is 37 percent of $E_1$ and, with the average field matched, the largest shift found here when one assumption is dropped at a time. Its size and sign depend on that matching. If the interface field is set to 1 MV/cm instead, so that $n=5.5\times10^{12}$ cm$^{-2}$, the Hartree level is 0.252 eV, a shift of $-0.038$ eV.

**Filling of subbands.** Counting two spins per parallel momentum state gives $n=k_F^2/(2\pi)$. If one subband held all electrons at zero temperature, the Fermi energy would be $ck_F^2/\mu=2\pi cn/\mu=0.132$ eV. The fixed-field spacing to the second level, 0.217 eV, exceeds it comfortably. The Hartree spacing is just 0.123 eV in a 300 Å box (0.124 eV in a 1200 Å box), with the Fermi level 0.113 eV above the first subband. The second subband then lies about 0.011 eV above the Fermi level, less than the thermal energy of 0.026 eV, and the first subband holds 85 percent of the electrons. A one-subband picture is therefore an approximation at this density and temperature.

**Smaller corrections.** A two-band dispersion $E(1+E/E_g)=T$, with $T$ the parabolic kinetic energy and $E_g=3.4$ eV the gap, gives $E\approx T-T^2/E_g$ to first order. In the exact state $T\varphi=(E_1-Fz)\varphi=-F\ell x\varphi$, so $\langle T^2\rangle=F^2\ell^2\langle x^2\rangle$. For $y=\mathrm{Ai}(x)$, differentiation and $y''=xy$ give

$$(y'^2-xy^2)'=-y^2,\qquad (x^2y'^2-x^3y^2-2xyy'+y^2)'=-5x^2y^2 .$$

Integrating from $-a_1$, where $y=0$, yields $\langle x^2\rangle=a_1^2/5$ and $\langle T^2\rangle=E_1^2/5$. The shift is $-0.290^2/(5\times3.4)=-0.005$ eV. A mass 10 percent larger, standing for anisotropy and uncertainty of the mass, shifts the level by $-0.009$ eV, since $E_1\propto\mu^{-1/3}$.

**Beside a real device.** A mass near 0.2 and a density near $10^{13}$ cm$^{-2}$ are typical of GaN transistors. The average and interface fields are about one third and two thirds of a rough bulk breakdown field of 3 MV/cm. That figure concerns carriers accelerated over long paths, whereas here the field confines a bound state whose energy is far below the gap. Tunnelling through 30 Å of the flat barrier carries a factor $e^{-2\kappa d}\approx8\times10^{-10}$, which is a measure of attenuation and not a leakage current. Many devices use an AlGaN barrier with a smaller offset; $\kappa$ is then smaller and, for equal masses, the penetration shift larger. The corrections for the barrier and for the field also depend on each other. The penetration shift is about $-F\lambda$, with $F$ taken at the interface. There the self-consistent field is 2 MV/cm instead of 1 MV/cm, so the shift roughly doubles, to about $-0.08$ eV, and cancels much of the rise found with an infinite wall. Neither assumption can be called the more important one, and a realistic level requires dropping both together. The Hartree value is itself a model result: it omits exchange and correlation, barrier penetration, the field inside the barrier and any residual field in the GaN. Exchange is not small here: a local-density estimate lowers the level by about 0.05 eV, nearly three times the variational error.

For this gas, then, the trial function is not the main source of error. Replacing it by the Airy function lowers the level by 0.017 eV, while dropping only the fixed field (at matched average field) or only the infinite wall shifts it by about $+0.11$ or $-0.04$ eV. With that matching the two shifts have opposite signs and do not simply add, so a trial energy close to a measured level would not show that the model is right. The main values are collected in the numerical output below.

## Computed values

```
GENERAL RESULT (energies in units of (F^2/m)^(1/3))
first Airy zero a1 = 2.33811
Fang-Howard minimum = 1.96556
exact level = 1.85576
Fang-Howard excess = 5.92 percent
excess from square integral = 0.10980
part inside turning point = 57.6 percent
part beyond turning point = 42.4 percent
squared overlap with exact state = 0.9673
Gaussian trial minimum = 1.86105
Gaussian trial excess = 0.29 percent
GaN EXAMPLE, rough inputs
mass in GaN = 0.20 electron masses
relative permittivity = 10
field = 1.0 MV/cm
slope F = 0.010 eV/angstrom
hbar^2/(2 m_e) = 3.8100 eV angstrom^2
Airy length = 12.40 angstrom
best b = 0.1466 1/angstrom
Fang-Howard kinetic energy = 0.1023 eV
Fang-Howard potential energy = 0.2047 eV
Fang-Howard energy = 0.3070 eV
exact ground level = 0.2898 eV
variational error = 0.0171 eV
mean distance, Fang-Howard = 20.47 angstrom
same in nm = 2.047 nm
mean distance, exact = 19.32 angstrom
same in nm = 1.932 nm
NEGLECTED EFFECTS
barrier: offset = 1.8 eV, mass = 0.3
level with finite barrier = 0.2500 eV
finite-barrier shift = -0.0398 eV
probability in barrier = 1.10 percent
barrier width = 30 angstrom
tunnelling factor exp(-2 kappa d) = 7.9e-10
sheet density = 1.11e+13 cm^-2
one-subband Fermi energy = 0.1323 eV
fixed-field subband spacing = 0.2169 eV
temperature = 300 K, kT = 0.0259 eV
Hartree first level = 0.398 eV
Hartree minus fixed-field level = 0.108 eV
Hartree subband spacing = 0.123 eV
Hartree Fermi level above first = 0.113 eV
electrons in first subband = 85 percent
band gap = 3.4 eV
nonparabolic shift = -0.0049 eV
shift for 10 percent more mass = -0.0091 eV
rough breakdown field = 3 MV/cm
average field / breakdown = 0.33
interface field / breakdown = 0.67
```
